# Segment length for Frank-Read bowing in a strained film: a program that tests the result

```python
# Result under test: in a biaxially strained (001) cubic film, the length
# above which a pinned segment bows out without arrest is
#     L = b (1 - nu) / (2 S (1 + nu) eps),
# for a critical shear stress G b / L (line tension G b^2 / 2).
# b: Burgers vector length, nu: Poisson ratio, G: shear modulus,
# eps: in-plane strain, S: Schmid factor on {111}<110>.
# L is a breakaway length, not a condition for closed loops: at constant
# line tension a segment 3 percent longer rises about 120 nm vertically
# before its arms meet, so no closed loop forms first in this 50 nm film.
# Further parts size effects left out of this estimate.
import itertools
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

b = 0.4                 # nm
nu = 0.28
eps = 0.01
G = 50.0                # GPa, rough
thickness = 50.0        # nm
temperature = 800.0     # K
friction = 0.050        # GPa, assumed
c11, c12, c44 = 130.0, 48.0, 67.0   # GPa, rough germanium-like values


def cubic_tensor(a11, a12, a44):
    d = np.eye(3)
    C = a12 * np.einsum('ij,kl->ijkl', d, d)
    C += a44 * (np.einsum('ik,jl->ijkl', d, d)
                + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        C[i, i, i, i] += a11 - a12 - 2 * a44
    return C


def film_state(C, strain):
    """Stress and strain tensors with a traction-free z surface."""
    strain_tensor = np.diag([strain, strain, 0.0])
    stress = np.einsum('ijkl,kl->ij', C, strain_tensor)
    strain_tensor[2, 2] = -stress[2, 2] / C[2, 2, 2, 2]
    return np.einsum('ijkl,kl->ij', C, strain_tensor), strain_tensor


# Film stress: tensor Hooke law against the closed formula
iso12 = 2 * G * nu / (1 - 2 * nu)
stress, strain_tensor = film_state(cubic_tensor(iso12 + 2 * G, iso12, G), eps)
sigma = 2 * G * (1 + nu) / (1 - nu) * eps
assert np.allclose(stress, np.diag([sigma, sigma, 0]), atol=1e-12)
assert np.isclose(strain_tensor[2, 2], -2 * nu * eps / (1 - nu))

# Resolved shear on all twelve slip systems
normals = [np.array(v) / np.sqrt(3) for v in
           [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1)]]
directions = [np.array(v) / np.sqrt(2) for v in
              [(1, 1, 0), (1, -1, 0), (1, 0, 1),
               (1, 0, -1), (0, 1, 1), (0, 1, -1)]]
systems = [(m, s) for m, s in itertools.product(normals, directions)
           if abs(m @ s) < 1e-12]
resolved = np.array([abs(s @ stress @ m) for m, s in systems])
loaded = resolved > 1e-10
schmid = 1 / np.sqrt(6)
assert len(systems) == 12 and loaded.sum() == 8
assert np.allclose(resolved[loaded], schmid * sigma)
assert all(abs(s[2]) < 1e-12 for (m, s), on in zip(systems, loaded)
           if not on)
tau = resolved.max()
L = b * (1 - nu) / (2 * schmid * (1 + nu) * eps)


def move_pinned_line(load, intervals=40):
    """Overdamped line between pins at distance 1.
    load = tau b length / T; returns (escaped, final height)."""
    p = np.zeros((intervals + 1, 2))
    p[:, 0] = np.linspace(0, 1, intervals + 1)
    dt = 0.3 / intervals**2
    for step in range(160000):
        d = 0.5 * (p[2:] - p[:-2])
        d2 = d[:, 0]**2 + d[:, 1]**2
        normal = np.column_stack((-d[:, 1], d[:, 0]))
        v = ((p[2:] - 2 * p[1:-1] + p[:-2]) / d2[:, None]
             + load * normal / np.sqrt(d2)[:, None])
        p[1:-1] += dt * v
        if step % 100 == 0:
            height = p[:, 1].max()
            if height > 1.0:
                return True, height
            if np.abs(v).max() < 1e-5:
                return False, height
    raise RuntimeError('line neither arrested nor escaped')


# Breakaway under the film's own resolved stress
line_tension = 0.5 * G * b**2          # GPa nm^2
short, long = 0.97 * L, 1.03 * L
escaped_short, height_short = move_pinned_line(tau * b * short / line_tension)
escaped_long, _ = move_pinned_line(tau * b * long / line_tension)
radius = line_tension / (tau * b)
height_arc = radius - np.sqrt(radius**2 - short**2 / 4)
assert not escaped_short and escaped_long
# the 40-interval polygon has a curvature error near 0.1 percent,
# amplified about fourfold in the height this close to instability
assert abs(height_short * short / height_arc - 1) < 0.01

# Orientation-dependent tension, energies in units of G b^2 ln(L/r0)
theta = sp.symbols('theta', real=True)
energy_sym = (1 - nu * sp.cos(theta)**2) / (4 * sp.pi * (1 - nu))
energy = sp.lambdify(theta, energy_sym, 'numpy')
tension = sp.lambdify(theta, energy_sym + sp.diff(energy_sym, theta, 2),
                      'numpy')
assert np.all(tension(np.linspace(0, np.pi, 181)) > 0)
end_energy = {}
for name, start in (('edge', np.pi / 2), ('screw', 0.0)):
    span = quad(lambda a: tension(start + a) * np.cos(a),
                -np.pi / 2, np.pi / 2)[0]
    end_energy[name] = energy(start + np.pi / 2)
    assert np.isclose(span, 2 * end_energy[name])


def log_length(name, core_radius):
    scale = 2 * end_energy[name] * G * b / tau
    return brentq(lambda x: x - scale * np.log(x / core_radius),
                  scale, 1e4)


log_results = {(n, q): log_length(n, b / q)
               for n in ('edge', 'screw') for q in (1, 4)}


# Thermal barrier between stable and unstable arcs, in units of T R
def barrier(shortening):
    a = np.arcsin(1 - shortening)
    return np.pi - 2 * a - np.sin(2 * a)


def arc_energy(h, c):
    """Line energy minus work for an arc of height h, half-chord c."""
    r = (h**2 + c**2) / (2 * h)
    phi = 2 * np.arctan(h / c)
    return 2 * r * phi - r**2 * (phi - np.sin(phi) * np.cos(phi))


for shortening in (0.02, 0.05, 0.2):
    c = 1 - shortening
    low = minimize_scalar(arc_energy, bounds=(1e-6, c), args=(c,),
                          method='bounded', options={'xatol': 1e-9}).fun
    high = -minimize_scalar(lambda h: -arc_energy(h, c), bounds=(c, 3 * c),
                            method='bounded', options={'xatol': 1e-9}).fun
    assert np.isclose(high - low, barrier(shortening), rtol=1e-5)
# GPa nm^3 = 1e-18 J
barrier_unit = line_tension * radius * 1e-18 / e_charge
thermal_energy = k_boltzmann * temperature / e_charge
thermal_cut = brentq(lambda x: barrier_unit * barrier(x)
                     - 30 * thermal_energy, 1e-8, 0.5)

# Cubic anisotropy: film modulus and <110> screw energy factor
C = cubic_tensor(c11, c12, c44)
cubic_stress, _ = film_state(C, eps)
modulus = c11 + c12 - 2 * c12**2 / c11
assert np.isclose(cubic_stress[0, 0], modulus * eps)
line, across, up = (np.array([1, 1, 0]) / np.sqrt(2),
                    np.array([1, -1, 0]) / np.sqrt(2), np.array([0, 0, 1.]))
shear_x = np.einsum('ijkl,i,j,k,l', C, line, across, line, across)
shear_y = np.einsum('ijkl,i,j,k,l', C, line, up, line, up)
ratio = np.sqrt(shear_x / shear_y)


def screw_energy_density(angle):
    x, y = np.cos(angle), np.sin(angle)
    common = ratio / (2 * np.pi * (x**2 + ratio**2 * y**2))
    return 0.5 * (shear_x * (common * y)**2 + shear_y * (common * x)**2)


K_screw = np.sqrt(c44 * (c11 - c12) / 2)
assert np.isclose(quad(screw_energy_density, 0, 2 * np.pi)[0],
                  K_screw / (4 * np.pi))
L_cubic = K_screw * b / (schmid * modulus * eps)

# Lattice friction
L_friction = G * b / (tau - friction)


# Image stress of a free surface at y = 0, screw parallel to it
def screw_stress(x, y, y_core, sign):
    """Components (xz, yz) of the stress of a screw at (0, y_core)."""
    r2 = x**2 + (y - y_core)**2
    return sign * G * b / (2 * np.pi * r2) * np.array([-(y - y_core), x])


depth = thickness / 2
for x in (-30.0, 3.0, 70.0):
    total = (screw_stress(x, 0, -depth, 1) + screw_stress(x, 0, depth, -1))
    assert abs(total[1]) < 1e-12
image = G * b / (4 * np.pi * depth)
assert np.isclose(np.linalg.norm(screw_stress(0, -depth, depth, -1)), image)

# Vertical room of the critical semicircle on an inclined {111} plane
slope = np.sqrt(2 / 3)
in_plane_up = np.cross(normals[0], directions[1])
assert np.isclose(abs(in_plane_up[2]), slope)
room = L / 2 * slope
assert room < depth

print(f'Burgers vector b = {b:.2f} nm')
print(f'Poisson ratio nu = {nu:.2f} (dimensionless)')
print(f'biaxial strain = {100 * eps:.2f} percent')
print(f'shear modulus G (rough) = {G:.0f} GPa')
print(f'out-of-plane strain = {100 * strain_tensor[2, 2]:.3f} percent')
print(f'biaxial modulus / G = {sigma / eps / G:.4f} (dimensionless)')
print(f'film stress = {sigma:.3f} GPa')
print(f'Schmid factor = {schmid:.4f} (dimensionless)')
print(f'loaded slip systems = {loaded.sum()} of {len(systems)}')
print(f'resolved shear stress = {tau:.4f} GPa')
print(f'resolved shear stress / G = {tau / G:.5f} (dimensionless)')
print(f'required segment length L = {L:.2f} nm')
print(f'L / b = {L / b:.1f} (dimensionless)')
print(f'critical bow radius = {radius:.2f} nm')
for factor in (0.5, 2.0):
    stress_f, _ = film_state(cubic_tensor(iso12 + 2 * G, iso12, G),
                             factor * eps)
    length_f = G * b / (schmid * stress_f[0, 0])
    print(f'L at {100 * factor * eps:.1f} percent strain = {length_f:.1f} nm')
print(f'moving line, length {short:.2f} nm: escaped = {escaped_short}')
print(f'  arrested height, simulated = {height_short * short:.2f} nm')
print(f'  arrested height, arc formula = {height_arc:.2f} nm')
print(f'moving line, length {long:.2f} nm: escaped = {escaped_long}')
for (name, q), value in log_results.items():
    print(f'L, log tension, initial {name}, r0 = b/{q}: {value:.1f} nm')
print(f'temperature = {temperature:.0f} K')
print(f'thermal energy kT = {thermal_energy:.4f} eV')
print(f'barrier unit T R = {barrier_unit:.0f} eV')
print(f'barrier for L 5 percent short = {barrier_unit*barrier(0.05):.1f} eV')
print(f'allowed barrier 30 kT = {30 * thermal_energy:.2f} eV')
print(f'thermal shortening of L = {100 * thermal_cut:.2f} percent')
print(f'cubic constants C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa')
print(f'cubic biaxial modulus = {modulus:.1f} GPa')
print(f'cubic screw energy factor K = {K_screw:.1f} GPa')
print(f'L with cubic elasticity = {L_cubic:.1f} nm')
print(f'assumed friction stress = {1000 * friction:.0f} MPa')
print(f'L with friction = {L_friction:.1f} nm')
print(f'film thickness = {thickness:.0f} nm')
print(f'source depth = {depth:.0f} nm')
print(f'image stress = {1000 * image:.1f} MPa')
print(f'image / resolved stress = {100 * image / tau:.1f} percent')
print(f'vertical room for critical semicircle = {room:.1f} nm')
print('all tests passed')
```

Printed output:

```
Burgers vector b = 0.40 nm
Poisson ratio nu = 0.28 (dimensionless)
biaxial strain = 1.00 percent
shear modulus G (rough) = 50 GPa
out-of-plane strain = -0.778 percent
biaxial modulus / G = 3.5556 (dimensionless)
film stress = 1.778 GPa
Schmid factor = 0.4082 (dimensionless)
loaded slip systems = 8 of 12
resolved shear stress = 0.7258 GPa
resolved shear stress / G = 0.01452 (dimensionless)
required segment length L = 27.56 nm
L / b = 68.9 (dimensionless)
critical bow radius = 13.78 nm
L at 0.5 percent strain = 55.1 nm
L at 2.0 percent strain = 13.8 nm
moving line, length 26.73 nm: escaped = False
  arrested height, simulated = 10.38 nm
  arrested height, arc formula = 10.43 nm
moving line, length 28.38 nm: escaped = True
L, log tension, initial edge, r0 = b/1: 16.2 nm
L, log tension, initial edge, r0 = b/4: 24.0 nm
L, log tension, initial screw, r0 = b/1: 25.2 nm
L, log tension, initial screw, r0 = b/4: 35.8 nm
temperature = 800 K
thermal energy kT = 0.0689 eV
barrier unit T R = 344 eV
barrier for L 5 percent short = 14.4 eV
allowed barrier 30 kT = 2.07 eV
thermal shortening of L = 1.37 percent
cubic constants C11, C12, C44 = 130, 48, 67 GPa
cubic biaxial modulus = 142.6 GPa
cubic screw energy factor K = 52.4 GPa
L with cubic elasticity = 36.0 nm
assumed friction stress = 50 MPa
L with friction = 29.6 nm
film thickness = 50 nm
source depth = 25 nm
image stress = 63.7 MPa
image / resolved stress = 8.8 percent
vertical room for critical semicircle = 11.2 nm
all tests passed
```
